# Weak-Localization Estimate of the Localization Length in Two Dimensions

## Result and first correction

For a weakly disordered two-dimensional electron gas with time-reversal symmetry and no spin-orbit coupling, the localization length is estimated as

$$\boxed{\;\xi\sim l\,e^{\pi k_F l/2}\;}\qquad (k_F l\gg1),$$

where $k_F$ is the Fermi wave number and $l$ the mean free path. The estimate comes from extending the leading interference correction to the length at which it cancels the Drude conductivity. In logarithmic form,

$$\ln\frac{\xi}{l}=\frac{\pi}{2}k_Fl+c+\dots$$

The first term follows from a long-distance logarithm. Within this criterion the first correction, $c$, depends on how both short and long loops are cut off: sharp cutoffs at both ends give $c=0$. A smooth form treated below gives $c=-\tfrac12\ln2$ from the plain reversed-path diagrams alone, and $c=0$ once two further diagrams of the same order are added.

The model has non-interacting electrons at zero temperature, one parabolic band, one valley, two spin states and static short-range disorder. The derivation uses atomic units, with $\hbar=e=1$ and the band mass also set to 1. Then $v_F=k_F$, $l=v_F\tau$, and the density of states per spin is $\nu=1/2\pi$.

## Drude conductivity

The starting point is absorption from a weak field of amplitude $\mathcal E$ and frequency $\omega$. The perturbation has amplitude $(\mathcal E/\omega)v_x$. The golden rule gives the upward rate

$$2\pi\left(\frac{\mathcal E}{2\omega}\right)^2|v_{ji}|^2\delta(\epsilon_j-\epsilon_i-\omega).$$

Multiply by the energy $\omega$, the occupation difference $f_i-f_j\to\omega\,\delta(E-\epsilon_i)$ and 2 for spin, then set the power per area equal to $\sigma\mathcal E^2/2$. As $\omega\to0$,

$$\sigma=\frac{2\pi}{A}\,\mathrm{Tr}\,[v_x\delta(E-H)v_x\delta(E-H)].$$

Since $\delta(E-H)=-\mathrm{Im}\,G/\pi$ and $\mathrm{Im}\,G=(G^R-G^A)/2i$, the two mixed terms give

$$\sigma\simeq\frac{1}{\pi A}\,\mathrm{Tr}\,[v_xG^Rv_xG^A].$$

The $RR$ and $AA$ terms have poles on one side of the real energy axis, so they integrate to zero when the density of states and velocity are fixed at their Fermi-energy values. The energy dependence of these factors leaves a remainder smaller by about $1/k_Fl$, times a logarithm of the upper band cutoff.

Let the random potential satisfy $\langle V(\mathbf r)V(\mathbf r')\rangle=u_0\delta(\mathbf r-\mathbf r')$. The golden rule gives $1/\tau=2\pi\nu u_0$, so $u_0=1/\tau$. The averaged Green function is

$$G^R(k)=\frac{1}{E-\epsilon_k+ia},\qquad a=\frac1{2\tau}.$$

With $x=\epsilon_k-E$, and $\nu$ and $v$ taken at the Fermi energy,

$$\sigma_0=\frac1\pi\,\nu\frac{v_F^2}{2}\int_{-\infty}^{\infty}\frac{dx}{x^2+a^2}
=\frac1\pi\,\frac1{2\pi}\,\frac{v_F^2}{2}\,2\pi\tau=\frac{k_Fl}{2\pi}.$$

Isotropic scattering adds no ladder correction here, because the angular average of $v_x$ vanishes. Restoring units multiplies by $e^2/\hbar$:

$$\sigma_0=\frac{e^2}{h}k_Fl.$$

This equals $ne^2\tau/m$ because $n=k_F^2/2\pi$ for two spin states.

## Why reversed paths matter

A path through scatterers $1,2,\dots,N$ and its reverse have equal amplitudes if time reversal holds. For scattering from $\mathbf k$ to $-\mathbf k$ their external phases also agree. Adding amplitudes gives $|A+A|^2=4|A|^2$, against $2|A|^2$ for unrelated phases. Backscattering is doubled, which reduces the current.

This was tested by exact time evolution on a periodic $16\times16$ lattice. The hopping was 1, the site energies were uniform over a width 3, and 100 samples were averaged at six times from 12 to 42. The probability at $-\mathbf k$ was divided by the mean over six other plane waves of equal band energy. The ratio was 1.90, about 5% below the ideal 2. Random hopping phases between $-0.8$ and $0.8$ radians break time reversal, and the ratio then fell to 0.99. The data do not separate sampling noise from finite-size effects in the 5% deficit.

## The sum over scattering sequences

For a reversed pair, each intermediate flight contributes one $G^R$ and one $G^A$ whose momenta sum to $\mathbf Q=\mathbf k+\mathbf k'$. Because $\epsilon_{-\mathbf k}=\epsilon_{\mathbf k}$, the factor per flight is

$$P(Q)=u_0\int\frac{d^2k}{(2\pi)^2}G^R(\mathbf k+\mathbf Q)G^A(\mathbf k).$$

For $Q\ll k_F$, put $s=v_FQ\cos\theta$. Closing the energy contour around $x=-s+ia$ gives

$$\int_{-\infty}^{\infty}\frac{dx}{(x+s-ia)(x+ia)}
=\frac{2\pi i}{2ia-s}=\frac{2\pi\tau}{1+iQl\cos\theta}.$$

The prefactor is $u_0\nu\,2\pi\tau=1$. The imaginary part is odd in $\cos\theta$ and averages to zero. Setting $t=\tan\theta$ in the real part,

$$P(Q)=\frac2\pi\int_0^\infty\frac{dt}{1+Q^2l^2+t^2}
=\frac1{\sqrt{1+Q^2l^2}}.$$

Direct Green-function integration at $k_Fl=200$ and $Ql=1$ gave 0.7066, against 0.7071 from this formula.

A sequence of $N$ scatterers has $N-1$ intermediate flights. A single scatterer has no distinct reverse, so

$$C(Q)=u_0\sum_{N=2}^{\infty}P^{N-1}=u_0\frac{P}{1-P}\simeq\frac{2}{\tau Q^2l^2}\qquad(Ql\ll1).$$

The last step uses $1-P\simeq Q^2l^2/2$. The divergence at small $Q$ comes from long loops.

## The logarithmic correction

The crossed diagrams contribute

$$\delta\sigma=\frac1\pi\int\frac{d^2Q}{(2\pi)^2}C(Q)
\int\frac{d^2k}{(2\pi)^2}v_x(\mathbf k)v_x(\mathbf Q-\mathbf k)
|G(\mathbf k)|^2|G(\mathbf Q-\mathbf k)|^2.$$

At small $Q$, $v_x(\mathbf Q-\mathbf k)\simeq-v_x(\mathbf k)$, which is the origin of the minus sign. The inner integral becomes

$$-\nu\frac{v_F^2}{2}\int_{-\infty}^{\infty}\frac{dx}{(x^2+a^2)^2}
=-\frac1{2\pi}\frac{v_F^2}{2}\frac{\pi}{2a^3}=-v_F^2\tau^3,$$

because $1/a^3=8\tau^3$. Multiplying by $C(Q)/\pi$ and using $l^2=v_F^2\tau^2$,

$$\delta\sigma=-\frac2\pi\int\frac{d^2Q}{(2\pi)^2}\frac1{Q^2}.$$

Two further diagrams have an extra impurity line across the current vertices. That line makes the angular averages at the two vertices independent, so each vanishes at $Q=0$ and begins at order $Q$. Their product cancels the $1/Q^2$ and leaves no logarithm. It does leave a constant, which affects $c$ and is evaluated below.

As a check, the undressed velocity factor was integrated numerically at $Q=0$ and multiplied by the ladder $u_0/(1-P)$ at $Ql=0.1$. This ladder includes the $N=1$ term, which does not affect the $1/Q^2$ limit. The coefficient was 0.6414, against $2/\pi=0.6366$. The next term of this ladder explains the difference: $1/(1-P)\simeq(2/Q^2l^2)(1+3Q^2l^2/4)$, an increase of 0.75% at this $Q$.

A coherent region of size $L$ excludes $Q<1/L$, and diffusion fails above $Q\sim1/l$. Hence

$$\delta\sigma=-\frac2\pi\frac1{2\pi}\int_{1/L}^{1/l}\frac{dQ}{Q}
=-\frac1{\pi^2}\ln\frac Ll.$$

In ordinary units,

$$\delta\sigma=-\frac{e^2}{\pi^2\hbar}\ln\frac Ll=-\frac{2e^2}{\pi h}\ln\frac Ll.$$

**Real-space meaning.** $P^N$ is the Fourier transform of the displacement distribution after $N$ independent flights. For $N\ge3$ the return density is

$$\int\frac{d^2Q}{(2\pi)^2}(1+Q^2l^2)^{-N/2}
=\frac1{4\pi l^2}\int_0^\infty\frac{dz}{(1+z)^{N/2}}
=\frac1{2\pi l^2(N-2)},$$

with $z=Q^2l^2$. For large $N$ it falls as $1/N$, so its sum grows logarithmically. If $\rho$ is the summed return density, then $\int d^2Q/[(2\pi)^2Q^2]\simeq l^2\rho/2$ at long distance, and

$$\frac{\delta\sigma}{\sigma_0}=-\frac{l^2\rho/\pi}{k_Fl/2\pi}=-\frac{2l}{k_F}\rho.$$

Simulated walks, counted within a disk of radius $l$ around the origin for flights 50 to 500, gave $\rho l^2=0.374$. The asymptotic value $\ln(10)/2\pi$ is 0.366. Summing $1/[2\pi(N-2)]$ over these flights gives 0.374. The asymptotic form replaces $N-2$ by $N$ and the sum by an integral, and both steps make it too small.

## Extending the correction to localization

Set $|\delta\sigma|=\sigma_0$ at $L=\xi$:

$$\frac1{\pi^2}\ln\frac\xi l=\frac{k_Fl}{2\pi}
\quad\Longrightarrow\quad
\ln\frac\xi l=\frac{\pi k_Fl}{2}.$$

For spinless electrons both conductivities halve, so the exponent written in terms of $k_Fl$ is unchanged.

The equality lies outside the range where the correction is small. To see what is uncertain, write $g$ for the conductivity in units of $e^2/h$:

$$g(L)=k_Fl-\frac2\pi\ln\frac Ll.$$

If the extrapolation stops at a value $g_c$ of order one instead of zero, then

$$\xi=l\,e^{\pi(k_Fl-g_c)/2}.$$

For $g_c=1$ the prefactor is $e^{-\pi/2}$, about one fifth. The leading exponent is unchanged.

A further term in the scale dependence could also change the prefactor. Suppose $dg/d\ln L=-2/\pi+b/g$, with $b$ an unspecified constant. For large $g$,

$$\ln\frac\xi l\simeq\int_{g_c}^{k_Fl}\frac\pi2\left(1+\frac{\pi b}{2g}\right)dg
=\frac\pi2(k_Fl-g_c)+\frac{\pi^2b}{4}\ln\frac{k_Fl}{g_c}.$$

Such a term would multiply $\xi$ by a power of $k_Fl$. The present calculation does not determine $b$, so the boxed result fixes the leading exponent and not an accurate prefactor.

## First correction from a smooth cutoff

The return density diverges for one or two flights. A definite smooth cutoff keeps loops of three or more flights and suppresses loops larger than $L$:

$$\frac1{Q^2}\longrightarrow\frac{l^2}{2}\,\frac{P^3}{1-P+\delta},\qquad
\delta=\frac{l^2}{2L^2}.$$

At small $Q$ the right side becomes $1/(Q^2+L^{-2})$, as required. With $y=Ql$, the logarithm $\ln(L/l)$ is replaced by

$$F=\frac12\int_0^\infty y\,dy\,\frac{P^3}{1-P+\delta}.$$

Put $u=P=(1+y^2)^{-1/2}$. Then $y^2=u^{-2}-1$ and $y\,dy=-u^{-3}du$, so the factors of $u^3$ cancel:

$$F=\frac12\int_0^1\frac{du}{1-u+\delta}=\frac12\ln\frac{1+\delta}{\delta}.$$

The condition $F=\pi k_Fl/2$ gives $1/\delta=e^{\pi k_Fl}-1$. Since $1/\delta=2\xi^2/l^2$,

$$\xi=\frac{l}{\sqrt2}\sqrt{e^{\pi k_Fl}-1},$$

$$\ln\frac\xi l=\frac{\pi k_Fl}{2}-\frac12\ln2-\frac12e^{-\pi k_Fl}+\dots$$

For this cutoff, and with the two dressed diagrams left out, the first correction is therefore a constant factor $1/\sqrt2$; the next one is exponentially small. Numerical solution of the cutoff integral gave a slope 1.5708 between $k_Fl=4$ and 8, and a prefactor 0.7071 at $k_Fl=8$, in agreement with $\pi/2$ and $1/\sqrt2$. This tests the solution of the extrapolated criterion; it is not a measurement of a localization length.

The two diagrams with an extra impurity line contribute at the same order. Each vertex factor is $\int\frac{d^2k}{(2\pi)^2}v_x|G(\mathbf k)|^2G^R(\mathbf Q-\mathbf k)=v_F\tau^2\cos\varphi_Q\,(1-P)/(Ql)$, with $\varphi_Q$ the direction of $\mathbf Q$. The average $\langle\cos^2\varphi_Q\rangle=\tfrac12$ cancels the factor 2 for two diagrams. Using $dy/y=-du/[u(1-u^2)]$,

$$\delta\sigma'=\frac1\pi\int\frac{d^2Q}{(2\pi)^2}\,C(Q)\,u_0v_F^2\tau^4\frac{(1-P)^2}{Q^2l^2}=\frac1{2\pi^2}\int_0^\infty\frac{dy}{y}P(1-P)=\frac1{2\pi^2}\int_0^1\frac{du}{1+u}=\frac{\ln2}{2\pi^2}.$$

This replaces $F$ by $F-\tfrac12\ln2$. It cancels the factor $1/\sqrt2$ and returns $c=0$ for this long-distance cutoff.

## A narrow channel as a second case

Consider a channel of width $W$, with $l\ll W\ll L$. Long loops then have one free component of $Q$, and the zero mode dominates the transverse sum. The other modes add a correction of order $\ln(W/l)/\pi^2$, which is neglected here; at the localization length this requires $\ln(W/l)\ll k_Fl$. The zero mode gives

$$\delta\sigma=-\frac2\pi\frac1W\,2\int_{1/L}^{\infty}\frac{dQ}{2\pi Q^2}
=-\frac{2L}{\pi^2W}.$$

The factor 2 counts both signs of $Q$. Equating magnitudes with $k_Fl/2\pi$ gives

$$\xi_{\rm channel}\sim\frac\pi4k_Fl\,W.$$

The coefficient again depends on the cutoff, but the growth with $k_Fl$ is linear. The exponential in two dimensions comes from the slow growth of the logarithm.

## A disordered gallium oxide channel

Take rough values for a disordered electron channel in Ga2O3: mass $0.28m_e$, relative permittivity 10, density $5\times10^{12}\ \mathrm{cm^{-2}}$ and low-temperature Drude mobility (before any interference correction) $300\ \mathrm{cm^2/Vs}$. Then

$$k_F=\sqrt{2\pi n}=0.560\ \mathrm{nm^{-1}},\qquad
v_F=\frac{\hbar k_F}{m}=2.32\times10^5\ \mathrm{m/s},$$

$$\tau=\frac{m\mu}{e}=47.8\ \mathrm{fs},\qquad l=v_F\tau=11.1\ \mathrm{nm}.$$

Thus $k_Fl=6.20$, $\sigma_0=0.240\ \mathrm{mS}$, and

$$\xi\sim(11.1\ \mathrm{nm})\,e^{9.74}\simeq190\ \mu\mathrm m=0.19\ \mathrm{mm}.$$

The smooth cutoff gives about $130\ \mu$m without the two dressed diagrams and about $190\ \mu$m with them. At fixed density and mass, a mobility of $150\ \mathrm{cm^2/Vs}$ gives $0.7\ \mu$m, while $600\ \mathrm{cm^2/Vs}$ gives about 6 m. A mobility 10% above 300 multiplies $\xi$ by 2.9. A value of $\xi$ therefore has meaning here as an order of magnitude at most.

The example also keeps the short-range disorder of the model, for which the collision time equals the transport time obtained from the mobility. Charged impurities favour small scattering angles. With Thomas-Fermi screening, these inputs and an electron sheet of zero thickness, the transport time is about 1.4 times the collision time for impurities in the electron plane, and about 8 times for impurities 2 nm away. For the one-subband Hartree well described below, whose charge lies on average 2.6 nm from the interface, the ratio is about 2 for impurities at the charge centroid, 5 at the interface and 21 for impurities 2 nm into the barrier. The short-distance cutoff derived above does not cover such disorder.

**Temperature.** A rough dephasing rate follows from voltage noise across one coherent square of resistance $R=h/(e^2k_Fl)$. With $\langle V(t)V(t')\rangle=2k_BTR\,\delta(t-t')$, the phase variance after time $t$ is $2e^2k_BTRt/\hbar^2$. For Gaussian noise the mean phase factor decays with half this exponent:

$$\frac1{\tau_\phi}=\frac{e^2k_BTR}{\hbar^2}=\frac{2\pi k_BT}{\hbar k_Fl},
\qquad L_\phi=\sqrt{D\tau_\phi},\quad D=\frac{v_Fl}{2}.$$

At 1 K this gives $L_\phi\simeq98$ nm, far below $\xi$. The corresponding $\tau_\phi$ is 7.5 ps, about equal to the thermal time $\hbar/k_BT$, so treating the noise as uncorrelated in time is marginal. The standard large-$k_Fl$ rate for electron-electron dephasing in two dimensions, $(k_BT/\hbar k_Fl)\ln(k_Fl/2)$, gives about 230 nm. With the 98 nm value, the interference correction is

$$\frac{|\delta\sigma|}{\sigma_0}=\frac{2}{\pi(6.20)}\ln\frac{98.3}{11.07}\simeq0.22.$$

The 230 nm value gives 0.31 instead. Under the simple noise estimate $L_\phi$ would reach $\xi$ at about $0.3\ \mu$K. At 300 K the formula returns 5.7 nm, less than $l$, so the diffusive description of coherent loops no longer applies.

**Interactions.** The ratio $r_s=1.3$ shows that Coulomb interactions are not weak. They can produce their own logarithm, cut off at the thermal time $\hbar/k_BT$. Taking $(e^2/\pi h)\ln(\hbar/k_BT\tau)$ as its scale gives $1.6\,e^2/h$ at 1 K, comparable with the interference correction. This is a size estimate; its actual coefficient is not derived here.

**Spin and magnetic field.** With Rashba coefficient $\alpha$, a spin turns by $2m\alpha L/\hbar^2$ over a straight distance $L$. One radian over $\xi$ requires only $\alpha=7\times10^{-4}$ meV nm. For fully random rotations by an angle $\chi$, the spin factor of the reversed paths is $\langle\cos\chi\rangle$ with weight $(1-\cos\chi)/2\pi$ on $0\le\chi<2\pi$, which equals $-1/2$. The contribution of such loops changes sign, and the present estimate fails. One radian is not yet enough for this: in simulated closed loops lasting $L^2/D$, the spin factor is 0.87 when the straight-line turn over $L$ is one radian, 0.12 at two and $-0.49$ at four. The change of sign over $\xi$ therefore needs a few times the $\alpha$ given above. A magnetic field gives reversed loops opposite phases. Its magnetic length $\sqrt{\hbar/eB}$ equals $\xi$ at 18 nT and $L_\phi$ at 68 mT. These fields affect mainly the largest loops and do not remove the whole correction: with $L_\phi=98$ nm, 68 mT lowers it by only about 7%.

**Band filling.** The Fermi energy is 43 meV and $k_BT$ at 1 K is 0.086 meV, so the gas is degenerate. A triangular well with mean field $en/2\varepsilon=0.45$ MV/cm has a first subband spacing of 114 meV. This overestimates the spacing, because the real field falls to zero beyond the electrons. A Hartree well with the same inputs, no other confinement and all electrons kept in the first subband has a spacing of about 27 meV. This is below the Fermi energy, so a second subband starts to fill. Letting the electrons redistribute raises the spacing to about 40 meV and leaves about 3% of them in the second subband. Exchange and correlation matter at this $r_s$: adding a local-density potential to the same well raises the spacing to about 52 meV, above the Fermi energy, and empties the second subband. One-subband filling is therefore marginal and depends on the approximation. Extra confinement makes it secure, for example a layer about 5 nm thick, for which hard walls give a spacing near 160 meV.

For a real channel near these parameters, the zero-temperature assumption already fails at 1 K: dephasing stops the coherent growth at roughly 0.1 to 0.2 µm, far below the estimated localization length of about 0.2 mm. The model then predicts a conductivity reduction of roughly one fifth to one third from interference, not exponential localization. The mobility and density are assumed inputs, and a particular device needs its own values. The mobility must be the Drude value, because one measured at 1 K already contains the interference reduction. If $300\ \mathrm{cm^2/Vs}$ were such a measured value, solving $k_Fl-(2/\pi)\ln(L_\phi/l)=6.20$ with $L_\phi$ held fixed between 98 and 230 nm would give $k_Fl$ of 7.5 to 8.0 and raise $\xi$ to about 2 to 4 mm. Letting $L_\phi$ grow with $k_Fl$ widens this to about 2 to 5 mm. Interaction corrections would have to be removed as well. The numerical output below lists the main values used here.

## Computed results

```
TESTS (computed | formula)
Drude conductivity, a.u., kF*l=200: 31.8310 | 31.8310
One-step factor P at Q*l=1: 0.7066 | 0.7071
Coefficient of 1/Q^2, a.u.: 0.6414 | 0.6366
Return density sum, flights 50-500, 1/l^2: 0.3743 | 0.3665
Backscattering ratio, time reversal kept: 1.896 | 2
Backscattering ratio, time reversal broken: 0.988 | 1
d ln(xi/l)/d(kF*l), smooth cutoff: 1.5708 | 1.5708
Prefactor xi/[l exp(pi kF l/2)], smooth cutoff: 0.7071 | 0.7071
EXAMPLE: Ga2O3 channel, rough typical inputs
Effective mass: 0.28 m_e; relative permittivity: 10
Density: 5.0e+12 cm^-2; mobility: 300 cm^2/Vs
Temperature: 1.0 K
Fermi wave number: 0.5605 nm^-1
Fermi velocity: 2.317e+05 m/s
Scattering time: 47.76 fs
Mean free path: 11.07 nm
kF*l: 6.204; exponent pi*kF*l/2: 9.744
Drude conductivity: 0.2403 mS = 6.204 e^2/h
Localization length xi: 188.8 um = 0.1888 mm
xi with smooth cutoff: 133.5 um
Mobility 150 cm^2/Vs: kF*l = 3.102, xi = 7.228e-01 um
Mobility 600 cm^2/Vs: kF*l = 12.407, xi = 6.442e+06 um
Factor in xi for 10% higher mobility: 2.91
NEGLECTED EFFECTS (rough sizes)
Coherence length at 1 K: 98.3 nm
Formal coherence length at 300 K: 5.68 nm
|delta sigma|/sigma0 at 1 K: 0.224
Temperature where coherence length = xi: 0.271 uK
Interaction parameter r_s: 1.34
Interaction correction scale at 1 K: 1.62 e^2/h
Rashba coefficient for 1 rad over xi: 7.21e-04 meV nm
Field with magnetic length = xi: 18.46 nT
Field with magnetic length = coherence length: 68.1 mT
Fermi energy: 42.75 meV; kT: 0.0862 meV
Mean confining field: 0.452 MV/cm
Subband spacing: 114.3 meV
```
